# Why hydrogen can turn a metallic nickelate into an insulator: verification in Python

```python
"""
Result under test: for a two-orbital e_g shell with Kanamori interaction,
the cost of moving one electron between distant equal sites is
    U - 3J  with one electron per site,
    U + J   with two electrons per site in the high-spin state.
If (U + J)m exceeds the bandwidth W, frozen collinear moments of equal
strength m leave a mean-field gap at two electrons per site.
U: repulsion within an orbital; J: Hund coupling; U - 2J: repulsion between
orbitals; t: e_g hopping; W: bandwidth; m: spin moment per orbital (0 to 1).
Energies are in eV, lengths in nm. Material inputs are rough typical values.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.sparse.linalg import eigsh

U, J, t = 2.5, 0.6, 0.4
spacing = 0.38
temperature = 300.0
rng = np.random.default_rng(7)

# Hopping matrices along x, y, z in the basis (3z^2-r^2, x^2-y^2)
r3 = np.sqrt(3.0)
T = t * np.array([[[1, -r3], [-r3, 3]],
                  [[1, r3], [r3, 3]],
                  [[4, 0], [0, 0]]]) / 4


def one_body(h, particles):
    """Sum of h[i,j] c_i^dagger c_j for one spin species."""
    size = len(h)
    states = [sum(1 << i for i in c)
              for c in combinations(range(size), particles)]
    index = {s: k for k, s in enumerate(states)}
    pairs = np.argwhere(np.abs(h) > 1e-14)
    rows, cols, values = [], [], []
    for k, s in enumerate(states):
        for i, j in pairs:
            i, j = int(i), int(j)
            if not (s >> j) & 1:
                continue
            sign = (-1) ** bin(s & ((1 << j) - 1)).count("1")
            s1 = s ^ (1 << j)
            if (s1 >> i) & 1:
                continue
            sign *= (-1) ** bin(s1 & ((1 << i) - 1)).count("1")
            rows.append(index[s1 | (1 << i)])
            cols.append(k)
            values.append(sign * h[i, j])
    n = len(states)
    return sparse.csr_matrix((values, (rows, cols)), shape=(n, n), dtype=float)


def hamiltonian(h, up, down, u, j):
    """Many-body Kanamori Hamiltonian at fixed numbers of both spins."""
    size = len(h)
    a_up, a_dn = one_body(h, up), one_body(h, down)
    id_up = sparse.identity(a_up.shape[0], format="csr")
    id_dn = sparse.identity(a_dn.shape[0], format="csr")
    kron = sparse.kron
    total = kron(a_up, id_dn, format="csr") + kron(id_up, a_dn, format="csr")
    for a in range(0, size, 2):
        b = a + 1
        ops = []
        for particles in (up, down):
            na, nb, x = (np.zeros((size, size)) for _ in range(3))
            na[a, a] = nb[b, b] = x[a, b] = x[b, a] = 1
            ops.append([one_body(q, particles) for q in (na, nb, x)])
        (au, bu, xu), (ad, bd, xd) = ops
        total = total + u * (kron(au, ad) + kron(bu, bd))
        total = total + (u - 2 * j) * (kron(au, bd) + kron(bu, ad))
        total = total + (u - 3 * j) * (kron(au @ bu, id_dn)
                                       + kron(id_up, ad @ bd))
        # spin exchange and pair hopping together
        total = total + j * kron(xu, xd)
    return total.tocsr()


def lowest(h, up, down, u, j):
    matrix = hamiltonian(h, up, down, u, j)
    n = matrix.shape[0]
    if n < 400:
        return np.linalg.eigvalsh(matrix.toarray())[0]
    start = rng.normal(size=n)
    return eigsh(matrix, k=1, which="SA", v0=start,
                 return_eigenvectors=False)[0]


def ground(h, electrons, u, j):
    # every spin multiplet has a member with the smallest |Sz|
    return lowest(h, (electrons + 1) // 2, electrons // 2, u, j)


def charge_gap(h, electrons, u, j):
    return (ground(h, electrons + 1, u, j) + ground(h, electrons - 1, u, j)
            - 2 * ground(h, electrons, u, j))


# Atomic shell: diagonalization against the closed forms
atom = np.zeros((2, 2))
for u, j in ((U, J), (3.7, 0.45)):
    energies = [ground(atom, n, u, j) for n in range(5)]
    formulas = [0, 0, u - 3 * j, 3 * u - 5 * j, 6 * u - 10 * j]
    assert np.allclose(energies, formulas, atol=1e-10)
    assert abs(charge_gap(atom, 1, u, j) - (u - 3 * j)) < 1e-10
    assert abs(charge_gap(atom, 2, u, j) - (u + j)) < 1e-10
shell = [ground(atom, n, U, J) for n in range(4)]
cost_one, cost_two = charge_gap(atom, 1, U, J), charge_gap(atom, 2, U, J)

# Splitting of the two e_g levels
splitting = 0.2
split_atom = np.diag([0.0, splitting])
split_one = charge_gap(split_atom, 1, U, J)
split_two = charge_gap(split_atom, 2, U, J)
assert abs(split_one - (U - 3 * J + splitting)) < 1e-10
assert abs(split_two - (U + J - splitting)) < 1e-10
spin_limit = np.sqrt(8) * J
for factor, high_spin in ((0.99, True), (1.01, False)):
    h = np.diag([0.0, factor * spin_limit])
    singlet_below = lowest(h, 1, 1, U, J) < lowest(h, 2, 0, U, J) - 1e-8
    assert singlet_below != high_spin

# Mean-field interaction energy from the 16-state shell
def product_energy(m):
    n_up, n_dn = (1 + m) / 2, (1 - m) / 2
    total = 0.0
    for up in range(3):
        for dn in range(3):
            weight = (n_up**up * (1 - n_up)**(2 - up)
                      * n_dn**dn * (1 - n_dn)**(2 - dn))
            total += weight * hamiltonian(atom, up, dn, U, J).diagonal().sum()
    return total


for m in (0.3, 0.8):
    change = product_energy(m) - product_energy(0)
    assert abs(change + (U + J) * m**2 / 2) < 1e-10


# Cubic e_g bands
def band_energies(points):
    k = 2 * np.pi * np.arange(points) / points
    grid = np.stack(np.meshgrid(k, k, k, indexing="ij"), -1).reshape(-1, 3)
    bloch = -2 * np.einsum("kd,dab->kab", np.cos(grid), T)
    return np.linalg.eigvalsh(bloch).ravel()


bands = np.sort(band_energies(40))
W = bands[-1] - bands[0]
assert abs(W - 6 * t) < 1e-10
window = 0.1
dos = []
for electrons in (1, 2):
    fermi = bands[len(bands) * electrons // 4]
    inside = np.mean(np.abs(bands - fermi) < window / 2)
    dos.append(4 * inside / window)
assert min(dos) > 0.1


def neel_moment(energies):
    m = 1.0
    for _ in range(200):
        field = (U + J) * m / 2
        m = np.mean(field / np.sqrt(energies**2 + field**2))
    return m


def lattice_hopping(shape, periodic):
    sites = list(np.ndindex(*shape))
    number = {s: i for i, s in enumerate(sites)}
    h = np.zeros((2 * len(sites), 2 * len(sites)))
    for s in sites:
        for d in range(3):
            n = list(s)
            n[d] += 1
            if n[d] == shape[d]:
                if not periodic:
                    continue
                n[d] = 0
            a, b = 2 * number[s], 2 * number[tuple(n)]
            h[a:a + 2, b:b + 2] -= T[d]
            h[b:b + 2, a:a + 2] -= T[d].T
    return h, np.array(sites)


def moment_state(h, spins):
    """Self-consistent uniform moment strength for a fixed spin pattern."""
    pattern = np.repeat(spins, 2)
    m = 1.0
    for _ in range(60):
        field = (U + J) * m / 2
        levels, density, band_sum = [], [], 0.0
        for sign in (1, -1):
            e, v = np.linalg.eigh(h - sign * field * np.diag(pattern))
            levels.append(e)
            density.append(np.sum(v[:, e < 0]**2, axis=1))
            band_sum += e[e < 0].sum()
        new = np.mean(pattern * (density[0] - density[1]))
        done = abs(new - m) < 1e-10
        m = new
        if done:
            break
    assert done
    # charge stays uniform, so no extra spin-independent potentials arise
    assert np.allclose(density[0] + density[1], 1, atol=1e-8)
    e = np.concatenate(levels)
    assert np.sum(e < 0) == 2 * len(spins)
    gap = e[e > 0].min() - e[e < 0].max()
    energy = band_sum / len(spins) + (U + J) * m**2 / 2
    return m, gap, energy


hop, sites = lattice_hopping((6, 6, 6), True)
ferro_m, ferro_gap, ferro_energy = moment_state(hop, np.ones(len(sites)))
neel_m6, neel_gap6, neel_energy = moment_state(
    hop, 1.0 - 2.0 * (sites.sum(axis=1) % 2))
random_spins = rng.permutation(np.repeat([1.0, -1.0], len(sites) // 2))
random_m, random_gap, _ = moment_state(hop, random_spins)
small_bands = band_energies(6)
assert abs(ferro_gap - (U + J - W)) < 1e-8
assert abs(neel_m6 - neel_moment(small_bands)) < 1e-7
expected = 2 * np.sqrt(small_bands**2 + ((U + J) * neel_m6 / 2)**2).min()
assert abs(neel_gap6 - expected) < 1e-7
bound = (U + J) * random_m - W
assert bound > 0 and random_gap >= bound - 1e-8
assert neel_energy < ferro_energy
neel_m = neel_moment(bands)
neel_gap = (U + J) * neel_m

# Four-site open square: full many-body diagonalization
square, _ = lattice_hopping((2, 2, 1), False)
square_levels = np.linalg.eigvalsh(square)
square_width = square_levels[-1] - square_levels[0]
polarized_gap = (lowest(square, 8, 1, U, J) + lowest(square, 7, 0, U, J)
                 - 2 * lowest(square, 8, 0, U, J))
assert abs(polarized_gap - (U + J - square_width)) < 1e-8
cluster = {(n, j): charge_gap(square, n, U, j)
           for n in (4, 8) for j in (0.0, J)}
cluster_partial = charge_gap(square, 6, U, J)
assert cluster[4, J] < cluster[4, 0.0]
assert cluster[8, J] > cluster[8, 0.0]
assert cluster[8, J] - cluster[4, J] > 2 * J
assert cluster_partial < cluster[8, J] / 2

# Sizes of effects left out
permittivity = 10.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * 1e-9)  # eV nm
neighbour_attraction = coulomb / (permittivity * spacing)
near, far = 0.20, 0.40
proton_step = coulomb / permittivity * (1 / near - 1 / far)
transfer, oxygen_width = 5.0, 3.0
oxygen_gap = transfer - (oxygen_width + W) / 2
thermal = const.k * temperature / const.e
activation = np.exp(-random_gap / (2 * thermal))
hydrogen_density = 1 / (spacing * 1e-7)**3
assert thermal < 0.1 * ferro_gap

print(f"Input U: {U:.2f} eV; J: {J:.2f} eV; hopping t: {t:.2f} eV")
print(f"Input Ni-Ni distance: {spacing:.2f} nm; T: {temperature:.0f} K")
print(f"Shell energies for 0,1,2,3 electrons: "
      f"{', '.join(f'{abs(e) if abs(e) < 1e-9 else e:.2f}' for e in shell)} eV")
print(f"Transfer cost, one electron per site: {cost_one:.2f} eV")
print(f"Transfer cost, two electrons per site: {cost_two:.2f} eV")
print(f"Increase of cost: {cost_two - cost_one:.2f} eV")
print(f"Bandwidth W: {W:.2f} eV")
print(f"Cost/W, one and two electrons: {cost_one/W:.2f}, {cost_two/W:.2f}")
print(f"Rough nonmagnetic DOS at Fermi level, one electron: {dos[0]:.2f} /eV/Ni")
print(f"Rough nonmagnetic DOS at Fermi level, two electrons: {dos[1]:.2f} /eV/Ni")
print(f"Ferromagnetic gap, two electrons: {ferro_gap:.2f} eV")
print(f"Neel moment per orbital (40^3 k mesh): {neel_m:.3f}")
print(f"Mean-field Neel gap, two electrons: {neel_gap:.2f} eV")
print(f"Neel minus ferromagnetic energy: "
      f"{neel_energy - ferro_energy:.3f} eV/Ni")
print(f"Random-moment m (6^3 sites, one pattern): {random_m:.3f}")
print(f"Random-moment gap: {random_gap:.2f} eV; lower bound: {bound:.2f} eV")
print(f"Four-site bandwidth: {square_width:.2f} eV")
print(f"Four-site polarized gap, two electrons: {polarized_gap:.2f} eV")
print(f"Four-site gap, one electron/site, J=0: {cluster[4, 0.0]:.2f} eV")
print(f"Four-site gap, one electron/site, with J: {cluster[4, J]:.2f} eV")
print(f"Four-site gap, two electrons/site, J=0: {cluster[8, 0.0]:.2f} eV")
print(f"Four-site gap, two electrons/site, with J: {cluster[8, J]:.2f} eV")
print(f"Four-site gap, 1.5 electrons/site, with J: {cluster_partial:.2f} eV")
print(f"Hydrogen density at one H per Ni: {hydrogen_density:.2e} cm^-3")
print(f"Rough e_g splitting: {splitting:.2f} eV")
print(f"Costs with splitting: {split_one:.2f}, {split_two:.2f} eV")
print(f"Splitting that ends high spin, isolated site: {spin_limit:.2f} eV")
print(f"Rough relative permittivity: {permittivity:.0f}")
print(f"Electron-hole attraction on neighbours: {neighbour_attraction:.2f} eV")
print(f"Rough proton-Ni distances: {near:.2f}, {far:.2f} nm")
print(f"Proton potential step between these sites: {proton_step:.2f} eV")
print(f"Rough O-to-Ni transfer energy: {transfer:.1f} eV")
print(f"Rough oxygen bandwidth: {oxygen_width:.1f} eV")
print(f"Oxygen-to-Ni gap estimate, ferromagnetic: {oxygen_gap:.2f} eV")
print(f"Thermal energy: {thermal:.4f} eV")
print(f"exp(-gap/2kT), one small random pattern: {activation:.1e}")
print("no test failed")
```

Printed output:

```
Input U: 2.50 eV; J: 0.60 eV; hopping t: 0.40 eV
Input Ni-Ni distance: 0.38 nm; T: 300 K
Shell energies for 0,1,2,3 electrons: 0.00, 0.00, 0.70, 4.50 eV
Transfer cost, one electron per site: 0.70 eV
Transfer cost, two electrons per site: 3.10 eV
Increase of cost: 2.40 eV
Bandwidth W: 2.40 eV
Cost/W, one and two electrons: 0.29, 1.29
Rough nonmagnetic DOS at Fermi level, one electron: 1.79 /eV/Ni
Rough nonmagnetic DOS at Fermi level, two electrons: 1.31 /eV/Ni
Ferromagnetic gap, two electrons: 0.70 eV
Neel moment per orbital (40^3 k mesh): 0.906
Mean-field Neel gap, two electrons: 2.81 eV
Neel minus ferromagnetic energy: -0.299 eV/Ni
Random-moment m (6^3 sites, one pattern): 0.945
Random-moment gap: 1.12 eV; lower bound: 0.53 eV
Four-site bandwidth: 1.20 eV
Four-site polarized gap, two electrons: 1.90 eV
Four-site gap, one electron/site, J=0: 1.41 eV
Four-site gap, one electron/site, with J: 0.28 eV
Four-site gap, two electrons/site, J=0: 1.25 eV
Four-site gap, two electrons/site, with J: 2.43 eV
Four-site gap, 1.5 electrons/site, with J: 0.35 eV
Hydrogen density at one H per Ni: 1.82e+22 cm^-3
Rough e_g splitting: 0.20 eV
Costs with splitting: 0.90, 2.90 eV
Splitting that ends high spin, isolated site: 1.70 eV
Rough relative permittivity: 10
Electron-hole attraction on neighbours: 0.38 eV
Rough proton-Ni distances: 0.20, 0.40 nm
Proton potential step between these sites: 0.36 eV
Rough O-to-Ni transfer energy: 5.0 eV
Rough oxygen bandwidth: 3.0 eV
Oxygen-to-Ni gap estimate, ferromagnetic: 2.30 eV
Thermal energy: 0.0259 eV
exp(-gap/2kT), one small random pattern: 3.7e-10
no test failed
```
